# Raman tensor from the second-order density response to two electric fields

A non-resonant Raman calculation for $N$ atoms needs the derivative of the polarizability with respect to $3N$ nuclear coordinates, and one must decide which perturbations to solve self-consistently. One choice is to solve for the first-order response to each displacement and combine it with the field responses. The other, the Lazzeri–Mauri method, solves for the response of the density to two fields and treats each displacement as a probe. The theorem below shows that the second choice needs nine self-consistent solves for any $N$, against $3+3N$ for the first. This count of solves is what is independent of the number of modes; the total work is not.

## Setting and assumptions

The electron charge is $-e$, $\mathcal{E}$ is a static uniform field, and $u$ is one Cartesian coordinate of one nucleus. $P$ is the projector on the occupied orbitals of one spin, and $n(\mathbf r)=2P(\mathbf r,\mathbf r)$ is the number density. The Kohn–Sham energy is

$$E=2\,\mathrm{Tr}[(T+v_{\rm ext}+e\,\mathcal{E}\cdot\mathbf r)P]+E_{\rm Hxc}[n]+E_{\rm ion}-e\sum_I Z_I\mathbf R_I\cdot\mathcal{E},\tag{1}$$

and its first variation is $\delta E=2\,\mathrm{Tr}[H\,\delta P]$ with $H=T+v_{\rm ext}+e\,\mathcal{E}\cdot\mathbf r+v_{\rm Hxc}$ and $v_{\rm Hxc}=\delta E_{\rm Hxc}/\delta n$.

- (A1) The shell is closed and there is a gap: $P^2=P$, $[H,P]=0$, and every empty level $\varepsilon_c$ lies above every occupied level $\varepsilon_v$.
- (A2) The basis is orthonormal and does not depend on $u$, and $E_{\rm Hxc}$ has no explicit dependence on $u$. The functional of $P$ then depends on $u$ through $v_{\rm ext}$ and the ionic terms alone.
- (A3) The operator $\mathcal A$ of Lemma 3 is invertible. In a finite basis the implicit function theorem then gives a solution $P(u,\mathcal{E})$ that is smooth near zero field, so that mixed derivatives commute.
- (A4) Exchange and correlation are taken in the LDA, with $f=dv_{xc}/dn$ and $g=d^2v_{xc}/dn^2$ at the ground-state density.

Subscripts $l,m$ mean $\partial/\partial\mathcal{E}_l$, $\partial/\partial\mathcal{E}_m$ at zero field, and $v_u=\partial v_{\rm ext}/\partial u$. At zero field $P=P^0$, $H=H^0$, $Q=1-P^0$ and $S=Q-P^0$. An operator $O$ has blocks $O_{cc}=QOQ$, $O_{vv}=P^0OP^0$, $O_{cv}=QOP^0$, $O_{vc}=P^0OQ$, and $\Pi O=O_{cv}+O_{vc}$ is its off-diagonal part. The polarizability is defined by $E=E_0-\mu_l\mathcal{E}_l-\tfrac12\alpha_{lm}\mathcal{E}_l\mathcal{E}_m+\dots$

## The theorem

**Theorem.** Under (A1)–(A4):

(a) for every nuclear coordinate,
$$\frac{\partial\alpha_{lm}}{\partial u}=-2\,\mathrm{Tr}[v_uP_{lm}];\tag{2}$$

(b) the six operators $P_{lm}$ follow from nine linear problems $\mathcal AX=-B$ with one operator $\mathcal A$, three for $P_l$ and six for $P_{lm}$, and $v_u$ enters none of them.

For a local $v_{\rm ext}$ the right side of (2) is $-\int v_u\,n_{lm}\,d^3r$.

## Lemmas

**Lemma 1 (blocks fixed by idempotency).** A first derivative $P_a$ with respect to any parameter is off-diagonal. With $M_{ab}=P_aP_b+P_bP_a$ and $D_{ab}=SM_{ab}$, the second derivative is $P_{ab}=D_{ab}+\Pi P_{ab}$.

*Proof.* One derivative of $P^2=P$ gives $P_a=P_aP^0+P^0P_a$. The $cc$ block of the right side is zero because $QP^0=0$. The $vv$ block reads $(P_a)_{vv}=2(P_a)_{vv}$, so it vanishes too. A second derivative gives $P_{ab}=P_{ab}P^0+P^0P_{ab}+M_{ab}$. Its $cc$ block is $(P_{ab})_{cc}=(M_{ab})_{cc}$. Its $vv$ block is $(P_{ab})_{vv}=2(P_{ab})_{vv}+(M_{ab})_{vv}$, so $(P_{ab})_{vv}=-(M_{ab})_{vv}$. A product of two off-diagonal operators is block diagonal, so $M_{ab}$ has no other blocks and $SM_{ab}=(M_{ab})_{cc}-(M_{ab})_{vv}$. $\square$

**Lemma 2 (Hellmann–Feynman theorem in a field).** At any field on the smooth branch,
$$\frac{\partial E}{\partial u}=2\,\mathrm{Tr}[v_uP]+\frac{\partial E_{\rm ion}}{\partial u}-e\sum_IZ_I\frac{\partial\mathbf R_I}{\partial u}\cdot\mathcal{E}.\tag{3}$$

*Proof.* By (A2) the derivative of (1) is the right side of (3) plus the implicit term $2\,\mathrm{Tr}[H\,\partial_uP]$. Take blocks with respect to the projector $P$ at the given field. The first part of Lemma 1 used nothing but idempotency, so $\partial_uP$ is off-diagonal, while $[H,P]=0$ makes $H$ block diagonal. Their product is off-diagonal and has zero trace. $\square$

The same argument for a field derivative gives $\partial E/\partial\mathcal{E}_l=2e\,\mathrm{Tr}[r_lP]-e\sum_IZ_IR_{Il}$, and hence $\alpha_{lm}=-2e\,\mathrm{Tr}[r_lP_m]$.

**Lemma 3 (response equations).** For a Hermitian operator $X$ with density $n_X=2X(\mathbf r,\mathbf r)$, let $K[X]$ be the local potential
$$K[X](\mathbf r)=\frac{e^2}{4\pi\varepsilon_0}\int\frac{n_X(\mathbf r')}{|\mathbf r-\mathbf r'|}d^3r'+f(\mathbf r)\,n_X(\mathbf r).$$
On Hermitian off-diagonal operators define $\mathcal AX=LX+\Pi K[X]$, where $LX$ is Hermitian with elements $\langle c|LX|v\rangle=(\varepsilon_c-\varepsilon_v)\langle c|X|v\rangle$. Let $V_l=er_l+K[P_l]$, and let $C_{lm}$ be the Hermitian off-diagonal operator whose $cv$ block is that of $[V_l,P_m]+[V_m,P_l]$. Then
$$\mathcal AP_l=-e\,\Pi r_l,\tag{4}$$
$$\mathcal A\,\Pi P_{lm}=-C_{lm}-\Pi\big(K[D_{lm}]+g\,n_ln_m\big),\tag{5}$$
and $\mathrm{Tr}[Y\mathcal AX]=\mathrm{Tr}[X\mathcal AY]$.

*Proof.* The field enters $H$ linearly through $e\,\mathcal{E}\cdot\mathbf r$ and implicitly through $n$. The chain rule gives $H_l=er_l+K[P_l]=V_l$. In the second derivative the bare term drops out, the Hartree potential is linear in $n$, and $\partial_l\partial_mv_{xc}=f\,n_{lm}+g\,n_ln_m$, so
$$V_{lm}\equiv H_{lm}=K[P_{lm}]+g\,n_ln_m.\tag{6}$$
One derivative of $[H,P]=0$ is $[H^0,P_l]+[V_l,P^0]=0$. Between $\langle c|$ and $|v\rangle$ the first commutator gives $(\varepsilon_c-\varepsilon_v)\langle c|P_l|v\rangle$. The second gives $\langle c|V_l|v\rangle$, because $P^0|v\rangle=|v\rangle$ and $\langle c|P^0=0$. Keeping $K[P_l]$ on the left and moving $er_l$ to the right yields the $cv$ block of (4), and the $vc$ block is its adjoint. The second derivative is
$$[H^0,P_{lm}]+[V_l,P_m]+[V_m,P_l]+[V_{lm},P^0]=0,$$
and the same matrix element gives
$$\langle c|P_{lm}|v\rangle=\frac{\langle c|\,V_{lm}+[V_l,P_m]+[V_m,P_l]\,|v\rangle}{\varepsilon_v-\varepsilon_c}.\tag{7}$$
By Lemma 1 and the linearity of $K$, $K[P_{lm}]=K[D_{lm}]+K[\Pi P_{lm}]$. The last term contains the unknown and joins $L\,\Pi P_{lm}$ on the left, which is (5). For the symmetry, $\mathrm{Tr}[YLX]=\sum_{cv}(\varepsilon_c-\varepsilon_v)\,2\,\mathrm{Re}(Y_{cv}^*X_{cv})$ is symmetric. Since $Y$ is off-diagonal, $\mathrm{Tr}[Y\Pi K[X]]=\mathrm{Tr}[YK[X]]=\tfrac12\int n_YK[X]\,d^3r$, which is symmetric because the Coulomb kernel is symmetric and $f$ is local. $\square$

**Remark 1 (no empty states).** Write $(P_l)_{cv}=\sum_v|\eta^l_v\rangle\langle\psi_v|$ and $(P_{lm})_{cv}=\sum_v|\eta^{lm}_v\rangle\langle\psi_v|$ with all $\eta$ in the range of $Q$. Multiplying (7) by $(\varepsilon_c-\varepsilon_v)|c\rangle$ and summing over $c$ gives the Sternheimer equation
$$(H^0-\varepsilon_v)|\eta^{lm}_v\rangle=-Q\big(V_{lm}+[V_l,P_m]+[V_m,P_l]\big)|\psi_v\rangle .$$
In the product $P_lP_m$ the terms containing $\langle\psi|\eta\rangle$ or $\langle\eta|\psi\rangle$ vanish, and $\langle\psi_v|\psi_{v'}\rangle=\delta_{vv'}$, which leaves
$$D_{lm}=\sum_v|\eta^l_v\rangle\langle\eta^m_v|-\sum_{vv'}|\psi_v\rangle\langle\eta^l_v|\eta^m_{v'}\rangle\langle\psi_{v'}|+(l\leftrightarrow m).$$
Each problem has as many unknown vectors as there are occupied orbitals.

## Proof of the theorem

(a) From the expansion of $E$, $\alpha_{lm}=-\partial^2E/\partial\mathcal{E}_l\partial\mathcal{E}_m$. By (A3) the $u$ derivative may be taken first, so $\partial\alpha_{lm}/\partial u=-\partial_l\partial_m(\partial E/\partial u)$. In (3) the ion–ion term is independent of the field and the ion–field term is linear in it, so two field derivatives remove both. The operator $v_u$ does not depend on the field, so both derivatives act on $P$, which gives (2). With the force $F_u=-\partial E/\partial u$, the statement is $\partial\alpha_{lm}/\partial u=\partial^2F_u/\partial\mathcal{E}_l\partial\mathcal{E}_m$: the Raman tensor is the part of the force on the nucleus that is quadratic in the field.

(b) Equation (4) is solved for $l=x,y,z$. The solutions fix $n_l$, $V_l$, $D_{lm}$ and $C_{lm}$ by products and one application of $K$, so the right side of (5) is known. It is symmetric in $l,m$, which leaves six problems. The ingredients $r_l$, $K$, $g$ and $H^0$ contain no $v_u$. $\square$

**Remark 2 (meaning of the blocks).** Take independent electrons ($K=g=0$), real orbitals, one occupied and one empty level separated by $\Delta$, and a field along $x$. Equation (4) gives $(P_x)_{cv}=-ex_{cv}/\Delta$, so $\alpha=4e^2x_{cv}^2/\Delta$. Lemma 1 gives $(P_{xx})_{cc}=-(P_{xx})_{vv}=2e^2x_{cv}^2/\Delta^2$. In (7), $\langle c|[x,P_x]|v\rangle=(x_{cc}-x_{vv})(P_x)_{cv}$, so $(P_{xx})_{cv}=2e^2x_{cv}(x_{cc}-x_{vv})/\Delta^2$. Then (2), with the $cv$ and $vc$ blocks counted, reads
$$\frac{\partial\alpha}{\partial u}=-\frac{4e^2x_{cv}^2}{\Delta^2}\big[(v_u)_{cc}-(v_u)_{vv}\big]-\frac{8e^2x_{cv}}{\Delta^2}(v_u)_{cv}(x_{cc}-x_{vv}).$$
First-order perturbation theory gives $\partial_u\Delta=(v_u)_{cc}-(v_u)_{vv}$ and $\partial_ux_{cv}=-(v_u)_{cv}(x_{cc}-x_{vv})/\Delta$. The first term is therefore $(\partial\alpha/\partial\Delta)\,\partial_u\Delta$ and the second is $(\partial\alpha/\partial x_{cv})\,\partial_ux_{cv}$. In this model the diagonal blocks carry the modulation of the gap and the off-diagonal block carries the modulation of the transition dipole. Both terms scale as $\Delta^{-2}$ at fixed matrix elements, so the expansion fails as the gap closes.

## The alternative and the cost

**Proposition ($2n+1$ form).** Let $\mathcal AP_u=-\Pi v_u$ and $V_u=v_u+K[P_u]$. Then
$$-\frac{\partial\alpha_{lm}}{\partial u}=2\,\mathrm{Tr}[V_uD_{lm}+V_lD_{mu}+V_mD_{lu}]+\int g\,n_un_ln_m\,d^3r.\tag{8}$$

*Proof.* Put $X=\Pi P_{lm}$, so that $\mathrm{Tr}[v_uP_{lm}]=\mathrm{Tr}[v_uD_{lm}]+\mathrm{Tr}[v_uX]$. Because $X$ is off-diagonal, $\mathrm{Tr}[v_uX]=\mathrm{Tr}[X\Pi v_u]=-\mathrm{Tr}[X\mathcal AP_u]=-\mathrm{Tr}[P_u\mathcal AX]$ by the symmetry of $\mathcal A$. Inserting (5),
$$\mathrm{Tr}[v_uX]=\mathrm{Tr}[P_uK[D_{lm}]]+\mathrm{Tr}[P_u\,g\,n_ln_m]+\mathrm{Tr}[P_uC_{lm}].$$
The first term equals $\mathrm{Tr}[K[P_u]D_{lm}]$ by the symmetry of $K$ and completes $v_u$ to $V_u$. The second is $\tfrac12\int g\,n_un_ln_m\,d^3r$. In the third, $c=[V_l,P_m]$ is anti-Hermitian, so its share of $C_{lm}$ is $QcP^0+(QcP^0)^\dagger=QcP^0-P^0cQ$. Cyclic invariance gives $\mathrm{Tr}[(P^0P_uQ-QP_uP^0)c]=-\mathrm{Tr}[SP_uc]$, since $SP_u=QP_uP^0-P^0P_uQ$. Expanding $c$ and cycling $V_l$ to the front,
$$-\mathrm{Tr}[SP_uc]=-\mathrm{Tr}[V_lP_mSP_u]+\mathrm{Tr}[V_lSP_uP_m].$$
An off-diagonal operator anticommutes with $S$, so $P_mS=-SP_m$ and the sum is $\mathrm{Tr}[V_lS(P_mP_u+P_uP_m)]=\mathrm{Tr}[V_lD_{mu}]$. The commutator $[V_m,P_l]$ gives $\mathrm{Tr}[V_mD_{lu}]$ in the same way. Multiplying by 2 and using (2) gives (8). $\square$

**Remark 3 (what the cost statement covers).** Equation (8) needs $3+3N$ solves with $\mathcal A$ and equation (2) needs nine, so without use of symmetry (2) needs fewer for $N>2$. Three costs still depend on $N$. Each solve grows with the number of electrons and basis functions. The traces in (2) number $6\times3N$, but they involve no linear problem. A mode tensor needs the eigenvector: with displacements $\mathbf u_I=q\,\mathbf e_I/\sqrt{M_I}$ and $\sum_I|\mathbf e_I|^2=1$, the chain rule gives $\partial\alpha_{lm}/\partial q=\sum_{I\gamma}(\partial\alpha_{lm}/\partial u_{I\gamma})\,e_{I\gamma}/\sqrt{M_I}$, and $\mathbf e_I$ comes from a separate phonon calculation unless symmetry fixes it. If that calculation is done by linear response it produces the $P_u$, and (8) then needs three further solves against nine. If the eigenvectors come from elsewhere or the $P_u$ are not kept, (8) may be applied to each mode coordinate directly and needs three solves plus one per mode, so (2) has the advantage only when more than six modes are wanted; for all $3N-6$ modes of a nonlinear molecule the count is $3N-3$, which exceeds nine for $N>4$.

## Crystals

In a crystal $\mathbf r$ is not lattice periodic. Three conventions are adopted. The field $\mathcal{E}$ is the macroscopic field, so the $\mathbf G=0$ component of the Hartree kernel is removed from $K$. The coordinate $u$ moves the same atom in every cell of volume $\Omega$. It is assumed that (2) holds per cell as the bulk limit of a finite insulating sample, with kernels of $P^0$ and $P_l$ that decay fast enough for the $k$ derivatives below to exist. With energy per cell $-\tfrac12\varepsilon_0\Omega\chi_{lm}\mathcal{E}_l\mathcal{E}_m$ at second order,
$$\frac{\partial\chi_{lm}}{\partial u}=-\frac{2}{\varepsilon_0\Omega}\,\big\langle\mathrm{Tr}[v_u(\mathbf k)P_{lm}(\mathbf k)]\big\rangle_{\mathbf k},\tag{9}$$
where the bracket is the Brillouin-zone average.

**Lemma 4.** For a lattice-periodic operator $O$ let $O(\mathbf k)=e^{-i\mathbf k\cdot\mathbf r}Oe^{i\mathbf k\cdot\mathbf r}$, acting on cell-periodic functions. Then $[r_l,O](\mathbf k)=i\,\partial O(\mathbf k)/\partial k_l$, and (4) and (5) need $\mathbf r$ in no other form.

*Proof.* Differentiating the definition gives $\partial_{k_l}O(\mathbf k)=-ir_lO(\mathbf k)+iO(\mathbf k)r_l=-i[r_l,O](\mathbf k)$, and multiplication by $i$ gives the identity. In (4), $Qr_lP^0=Q[r_l,P^0]P^0$ because $QP^0=0$, so $(r_l)_{cv}(\mathbf k)=iQ(\partial_{k_l}P^0)P^0$. The source of (4) is then periodic, and so is $P_m$. In (5) the position operator occurs in $C_{lm}$ alone, through
$$Q[V_l,P_m]P^0=ie\,Q(\partial_{k_l}P_m)P^0+Q\big[K[P_l],P_m\big]P^0,$$
where $K[P_l]$ is a periodic potential. $\square$

The operators $P^0(\mathbf k)$ and $P_m(\mathbf k)$ are sums of ket–bra products and do not change under unitary mixing of the occupied Bloch functions, so their $k$ derivatives may be taken by finite differences without fixing a gauge. This needs $P_m$ at shifted points $\mathbf k\pm\delta\mathbf k_l$. If the shifts are steps of the $k$ mesh, these operators are already known. Other shifted points take further Sternheimer solves in the converged potential $K[P_m]$, without self-consistency.

As an instance, take a chain of independent electrons with period $a=3.00\times10^{-10}$ m, sites at $0$ and $\tau=1.20\times10^{-10}$ m with energies $\pm\Delta$, and $H_{12}(k)=-(t_1-\beta u)e^{ik\tau}-(t_2+\beta u)e^{ik(\tau-a)}$, the site positions being held fixed. The model parameters are $t_1=4.005\times10^{-19}$ J, $t_2=2.403\times10^{-19}$ J, $\Delta=1.602\times10^{-19}$ J and $\beta=8.011\times10^{-9}$ J/m. The bands are $\pm\sqrt{\Delta^2+|H_{12}|^2}$, and the smallest gap is $2\sqrt{\Delta^2+(t_1-t_2)^2}=4.53\times10^{-19}$ J. With the lower band filled, 200 $k$ points and fourth-order central differences in $k$, Lemma 4 gives $\alpha=1.357\times10^{-39}$ C m²/V per cell and $\partial\alpha/\partial u=1.436\times10^{-28}$ C m/V.

**Remark 4 (where the result fails).** In a metal the gap required by (A1) is absent, and if the occupations are smeared to treat the Fermi surface, $P^2=P$ fails and Lemma 1 with it. At finite laser frequency $[H,P]=0$ is replaced by the time-dependent equation, and (2) is the static limit. A basis that moves with the nuclei, an overlap operator that depends on $u$, or a nonlinear core correction violates (A2) and adds terms to (3). For a gradient-corrected functional of the density, $f$ and $g$ are replaced by the second and third functional derivatives of $E_{xc}$. A hybrid functional also contains exact exchange, which depends on $P$ itself and adds a nonlocal term to $K$. Equation (9) holds at fixed macroscopic field; in a polar crystal a longitudinal optical displacement can carry a field of its own, and the chain rule adds $(\partial\chi_{lm}/\partial\mathcal{E}_n)(\partial\mathcal{E}_n/\partial u)$, which is not treated here.

## Example: methane

The calculation is all-electron LDA (Slater exchange, VWN correlation). Carbon is at the origin and the protons lie along $(s_x,s_y,s_z)/\sqrt3$ with signs $+++$, $+--$, $-+-$, $--+$, at $1.10\times10^{-10}$ m, the rough bond length, not optimized. Carbon carries aug-cc-pVDZ. Each hydrogen carries the four uncontracted cc-pVDZ $s$ exponents and $p$ shells with the same exponents, so that the gradient of each $s$ function lies in the basis. The 87 functions, the 415 even-tempered functions fitting the Hartree term and the 15072-point grid stay fixed when a nucleus moves, which enforces (A2). The matrix of $\mathcal A$ is built and factorized once. The Kohn–Sham gap is $1.51\times10^{-18}$ J, (3) gives an outward force of $7.2\times10^{-11}$ N on each proton in the fixed basis (in a basis that follows the nuclei the slope of the energy has further terms, which are absent here and which reverse the sign: the force is then inward, $6.2\times10^{-11}$ N in this basis and $1.4\times10^{-10}$ N in aug-cc-pVTZ), and $\alpha=2.96\times10^{-40}$ C m²/V, or $\alpha/4\pi\varepsilon_0=2.66$ Å³. Nine solves give all 15 tensors, where (8) takes 18.

For the proton along $(111)$ displaced along $x$, in units of $10^{-31}$ C m/V, equation (2) gives $xx=9.1255$, $yy=zz=6.5080$, $xy=xz=4.4876$, $yz=4.6565$; the digits are kept for the arithmetic. The threefold axis supplies the $y$ and $z$ displacements by cyclic permutation. The twofold axes map this proton and its displacement in each pattern below onto the other three and leave diagonal components unchanged, which gives a factor 4.

The $A_1$ and $E$ representations occur once each among the vibrations, so symmetry fixes these modes, with carbon at rest. For unit radial displacement $(s_x,s_y,s_z)/\sqrt3$ of each proton the tensor is $a\,\delta_{lm}$, with
$$a=\frac{4\,(9.1255+6.5080+6.5080)}{\sqrt3}\times10^{-31}=5.1134\times10^{-30}\ \text{C m/V}.$$
For the $E$ pattern $(s_x,s_y,-2s_z)/\sqrt6$ it is $b\,\mathrm{diag}(1,1,-2)$, with
$$b=\frac{4\,(9.1255+6.5080-2\times6.5080)}{\sqrt6}\times10^{-31}=4.274\times10^{-31}\ \text{C m/V}.$$
The partner $(s_x,-s_y,0)/\sqrt2$ gives $c\,\mathrm{diag}(1,-1,0)$ with $c=4(9.1255-6.5080)/\sqrt2\times10^{-31}=\sqrt3\,b$.

Normalization over four protons gives each $\mathbf e_I$ length $\tfrac12$, so the tensors are divided by $2\sqrt{M_H}$ with $M_H=m_p+m_e=1.67353\times10^{-27}$ kg. This gives $a'=6.2497\times10^{-17}$ and $b'=5.2243\times10^{-18}$ C m V⁻¹ kg⁻¹ᐟ². The Raman activity is defined as $45\bar a^2+7\gamma^2$, where $\bar a$ is a third of the trace and, for a diagonal tensor, $\gamma^2$ is half the sum of the squared differences of the three diagonal elements. The $A_1$ mode has $\gamma=0$ and activity $45a'^2=1.76\times10^{-31}$ C² m² V⁻² kg⁻¹. The $E$ partners are traceless, with $\gamma^2=\tfrac12(0+9+9)b'^2=9b'^2$ and $\tfrac12(4+1+1)\,3b'^2=9b'^2$, so together they give $126\,b'^2=3.44\times10^{-33}$ in the same unit. Division by $(4\pi\varepsilon_0)^2$ and conversion of length and mass give 236 Å⁴/u and 4.6 Å⁴/u.

The terms of (6) are not small here. A reference derivative is formed for a pseudo-random displacement of the four protons and a field along $(3,-1,2)$, by central differences of self-consistent finite-field dipoles in the fixed basis (steps $1.06\times10^{-13}$ m and $2.06\times10^{9}$ V/m). Relative to its largest component, the largest error is 11% when $g\,n_ln_m$ is dropped and 19% when all of $V_{lm}$ is dropped.

The price of (A2) in a Gaussian basis shows in the Raman tensors in two ways. Central differences of finite-field dipoles, with basis, fitting set and grid all following the protons, give $a$ and $b$ equal to 1.005 and 0.981 times the fixed-basis values, and activities of 238 and 4.4 Å⁴/u. The translation rule fares much worse. In a complete basis a rigid shift leaves $\alpha$ unchanged, so $\sum_I\partial\alpha_{lm}/\partial u_{I\gamma}=0$. For $\gamma=x$ and the $yz$ component, carbon gives $-1.03\times10^{-30}$ C m/V and the protons sum to $+1.86\times10^{-30}$ C m/V, a residual of 0.91 times the largest single-proton element. The fault lies mainly with carbon. When basis, fitting set and grid follow the nuclei the rule holds by construction, and carbon gives $-1.82\times10^{-30}$ C m/V. The fixed-basis proton sum is thus right to about 2%, while the fixed-basis carbon value is too small by more than 40%. The likely reason is that the carbon basis lacks the gradients of its own functions. The $T_2$ modes, which move carbon, are therefore not given. The values are not converged to the digits shown. A finer grid and fitting set change $a$ and $b$ in the fourth digit, and aug-cc-pVTZ on all atoms, following the nuclei, gives a gap of $1.45\times10^{-18}$ J, $\alpha/4\pi\varepsilon_0=2.69$ Å³ and activities of 247 and 4.7 Å⁴/u. The activities are those of this functional, basis and geometry; they leave out basis completeness, exchange and correlation beyond the LDA, frequency dependence and anharmonicity.
